# Angular-grid error in the DFT energy of a rotated diatomic molecule: test program

```python
"""Rotational non-invariance of Lebedev-grid DFT energies (Rydberg atomic units).
Tests: O_h invariance and degree of the rules; count of A1g harmonics; closed form g_l;
Legendre series vs direct grid sums; mean and rms over orientations; angular Hessian vs
finite differences (mode splitting); f-shell splitting; N2 in PySCF vs the series."""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.special import roots_legendre
from pyscf import gto, scf, dft
from pyscf.dft import gen_grid, radi, libxc
scf.hf.MUTE_CHKFILE = True
NPTS = {3: 6, 5: 14, 7: 26, 11: 50, 17: 110, 23: 194, 29: 302, 35: 434}

def lebedev(L):
    try:
        from pyscf.dft.LebedevGrid import MakeAngularGrid
        g = np.array(MakeAngularGrid(NPTS[L]))
        return g[:, :3], g[:, 3]
    except ImportError:
        from scipy.integrate import lebedev_rule
        p, wt = lebedev_rule(L)
        return p.T, wt / (4 * np.pi)

def legendre(c, lmax):
    """P_l, P_l', P_l'' for l = 0..lmax."""
    P = np.zeros((lmax + 1,) + c.shape); D = P.copy(); D2 = P.copy()
    P[0] = 1; P[1] = c; D[1] = 1
    for l in range(1, lmax):
        P[l+1] = ((2*l+1)*c*P[l] - l*P[l-1]) / (l+1)
        D[l+1] = D[l-1] + (2*l+1)*P[l]
        D2[l+1] = D2[l-1] + (2*l+1)*D[l]
    return P, D, D2

def unit(v):
    v = np.array(v, float); return v / np.linalg.norm(v)

def frame(n):
    ref = np.array([1., 0, 0]) if abs(n[2]) > 0.9 else np.array([0, 0, 1.])
    e1 = unit(ref - (ref @ n) * n)
    return e1, np.cross(n, e1)

def tail(a, L):
    l = np.arange(len(a)); return np.where((l > L) & (l % 2 == 0), a, 0.0)

def series_error(a, L, n):
    u, w = lebedev(L); return tail(a, L) @ (legendre(u @ n, len(a)-1)[0] @ w)

def series_hessian(a, L, n):
    u, w = lebedev(L); c = u @ n; _, D, D2 = legendre(c, len(a)-1)
    f1, f2 = tail(a, L) @ D, tail(a, L) @ D2
    t = np.array(frame(n)) @ u.T
    return (t * (w*f2)) @ t.T - np.eye(2) * np.sum(w*f1*c)

def fd_hessian(f, h):
    f0 = f(0, 0); off = (f(h, h) - f(h, -h) - f(-h, h) + f(-h, -h)) / (4*h*h)
    return np.array([[(f(h, 0)+f(-h, 0)-2*f0)/h**2, off], [off, (f(0, h)+f(0, -h)-2*f0)/h**2]])

def tilt(n, s, t):
    e1, e2 = frame(n); th = np.hypot(s, t)
    return np.cos(th)*n + np.sinc(th/np.pi)*(s*e1 + t*e2)

def power(L, lmax):
    """Q_l = sum_ij w_i w_j P_l(u_i.u_j)."""
    u, w = lebedev(L); c = np.clip(u @ u.T, -1, 1); p0, p1 = np.ones_like(c), c
    Q = [w @ p0 @ w, w @ p1 @ w]
    for l in range(1, lmax):
        p0, p1 = p1, ((2*l+1)*c*p1 - l*p0)/(l+1); Q.append(w @ p1 @ w)
    return np.array(Q)

DIRS = {'001': unit([0, 0, 1]), '110': unit([1, 1, 0]), '111': unit([1, 1, 1])}
gen = unit([1, 2, 5])
Oh = [np.eye(3)[list(p)] * np.array(s)[:, None] for p in itertools.permutations(range(3))
      for s in itertools.product([1, -1], repeat=3)]

# --- rules: degree L, no odd l, O_h invariance, first failure at l = L+1
for L in NPTS:
    u, w = lebedev(L); q = legendre(u @ gen, L+9)[0] @ w
    assert abs(q[0]-1) < 1e-13 and max(abs(q[1:L+1])) < 1e-12 and max(abs(q[1::2])) < 1e-12
    assert power(L, L+1)[L+1] > 1e-6
    for g_ in Oh:
        assert max(abs(legendre(u @ (g_ @ gen), L+9)[0] @ w - q)) < 1e-12
u, w = lebedev(3)
assert abs(legendre(u @ gen, 4)[0][4] @ w - 35/24*(np.sum(gen**4) - 0.6)) < 1e-14
counts = []
for l in range(0, 21):
    chi = 0
    for g_ in Oh:
        det = round(np.linalg.det(g_)); ang = np.arccos(np.clip((np.trace(det*g_)-1)/2, -1, 1))
        chi += det**l * (1 + 2*sum(np.cos(m*ang) for m in range(1, l+1)))
    counts.append(sum(1 for b in range(l//6+1) if (l-6*b) % 4 == 0))
    assert abs(chi/48 - counts[-1]) < 1e-6
print("A1g harmonics for l=0,2,...,20:", counts[::2])

# --- f shell, spherical potential: angular matrix on the grid
for L, expect in ((5, [0]*3 + [14/9]*3 + [7/3]), (7, [1]*7)):
    u, w = lebedev(L)
    Y = np.array([[complex(mp.spherharm(3, m, float(np.arccos(np.clip(p[2], -1, 1))),
                   float(np.arctan2(p[1], p[0])))) for p in u] for m in range(-3, 4)])
    ev = np.linalg.eigvalsh(4*np.pi*(Y*w) @ Y.conj().T)
    assert max(abs(ev - expect)) < 1e-12
    print(f"f-shell angular eigenvalues, L={L} ({NPTS[L]} pts):", np.round(abs(ev), 4))

# --- Gaussian model
Cx = 1.5*(3/np.pi)**(1/3)
assert abs(2*libxc.eval_xc('LDA,', np.array([0.7]))[0][0] + Cx*0.7**(1/3)) < 1e-12
Ne, alpha, d = 2.0, 1.5, 2.0
beta = 4*alpha/3; x = beta*d*d; pref = -Cx*Ne**(4/3)*(alpha/np.pi)**2
E_ex = pref*(np.pi/beta)**1.5
LM = 70
bound = lambda l, x: mp.mpf(x)**(l/2)*mp.gamma((l+3)/2)/mp.gamma(l+1.5)
gfun = lambda l, x: float(bound(l, x)*mp.hyp1f1(l/2, l+1.5, -x))
g = np.array([gfun(l, x) for l in range(LM+1)])
a_mod = E_ex*(2*np.arange(LM+1)+1)*g
xr, wr = roots_legendre(60); r = 3.5*(xr+1); Wr = 4*np.pi*r*r*3.5*wr
cg, wg = roots_legendre(120)
Fc = np.exp(-beta*(r[None]**2 + d*d - 2*r[None]*d*cg[:, None])) @ Wr
g_quad = legendre(cg, LM)[0] @ (0.5*wg*Fc) / (np.pi/beta)**1.5
assert max(abs(g_quad - g)) < 1e-12
assert all(0 < g[l] <= float(bound(l, x))*(1+1e-12) for l in range(LM+1))
assert abs(gfun(10, 400.) - np.exp(-110/1600)) < 2e-4   # next order is ~4e-5

def direct(L, dv):
    """Plain sum of the model exchange energy over the grid; dv has shape (k,3)."""
    u, w = lebedev(L); dv = np.atleast_2d(dv)
    arg = r**2 + np.sum(dv**2, 1)[:, None, None] - 2*r*(dv @ u.T)[:, :, None]
    return pref*(np.exp(-beta*arg) @ Wr) @ w

print(f"C_x = {Cx:.6f} Ry bohr")
print(f"model: N={Ne}, alpha={alpha} bohr^-2, d={d} bohr, beta={beta:.4f} bohr^-2, x={x:.4f}")
print(f"model E_exact = {E_ex:.8f} Ry")
print(f"x=400,l=10: g={gfun(10, 400.):.5f}, exp(-l(l+1)/4x)={np.exp(-110/1600):.5f}")
print("L pts  g_{L+1}  bound  Q_{L+1}  sigma(Ry)  sigma_lead(Ry)")
sig = {}
for L in (5, 11, 17, 23, 29, 35):
    terms = tail(a_mod, L)**2*power(L, LM)/(2*np.arange(LM+1)+1); sig[L] = np.sqrt(terms.sum())
    print(f"{L} {NPTS[L]} {g[L+1]:.3e} {float(bound(L+1, x)):.3e} {power(L, L+1)[L+1]:.3e}"
          f" {sig[L]:.3e} {np.sqrt(terms[L+1]):.3e}")
print("L  dE[001]  dE[110]  dE[111]  (Ry)")
for L in sig:
    for n in list(DIRS.values()) + [gen]:
        assert abs(direct(L, d*n)[0] - E_ex - series_error(a_mod, L, n)) < 1e-12
    print(L, *[f"{series_error(a_mod, L, n):+.3e}" for n in DIRS.values()])
ct, wt = roots_legendre(40); ph = 2*np.pi*np.arange(80)/80
for L in (11, 17):   # direct average over orientations
    dE = np.array([direct(L, d*np.c_[np.sqrt(1-c*c)*np.cos(ph), np.sqrt(1-c*c)*np.sin(ph),
                                      c + 0*ph]) - E_ex for c in ct])
    mean, rms = 0.5*wt @ dE.mean(1), np.sqrt(0.5*wt @ (dE**2).mean(1))
    assert abs(mean) < 1e-12 and abs(rms/sig[L] - 1) < 1e-6
    print(f"direct orientation average L={L}: |mean|={abs(mean):.0e} Ry, rms={rms:.4e} Ry")

# --- degenerate bend
RY_CM = sc.Rydberg/100; m_u = 14.003; M = m_u*sc.atomic_mass/sc.m_e/2; k0 = 0.4
ls = np.arange(LM+1)
for L in (11, 17):
    scale = abs(series_hessian(a_mod, L, DIRS['110'])).max()
    for name, n in list(DIRS.items()) + [('gen', gen)]:
        H = series_hessian(a_mod, L, n); e1, e2 = frame(n)
        Hs = fd_hessian(lambda s, t: direct(L, d*tilt(n, s, t))[0], 1e-3)
        Hc = fd_hessian(lambda s, t: direct(L, d*n + s*e1 + t*e2)[0], 1e-3)
        tol = 3e-4*max(scale, abs(H).max())   # finite-difference error ~ h^2 l^2/12
        assert abs(H - Hs).max() < tol
        assert abs(np.trace(Hs) + series_error(ls*(ls+1)*a_mod, L, n)) < 2*tol
        assert abs(d*d*(Hc[0, 0]-Hc[1, 1]) - (H[0, 0]-H[1, 1])) < 2*tol
        if name in ('001', '111'):
            assert np.ptp(np.linalg.eigvalsh(Hs)) < tol
        if name == '110':
            assert np.ptp(np.linalg.eigvalsh(Hs)) > 10*tol
print(f"1 Ry = {RY_CM:.2f} cm^-1; M = {m_u} u = {M:.1f} (Ry mass units, m_e=1/2)")
print(f"bend k = {k0} Ry/bohr^2, exact omega = {np.sqrt(k0/M)*RY_CM:.3f} cm^-1")
for L in (17, 23, 29):
    for name, n in DIRS.items():
        h = np.linalg.eigvalsh(series_hessian(a_mod, L, n)); om = np.sqrt((k0+h/d**2)/M)*RY_CM
        print(f"bend L={L} [{name}]: h={h[0]:+.3e},{h[1]:+.3e} Ry/rad^2;"
              f" omega={om[0]:.4f},{om[1]:.4f} cm^-1")

# --- N2 in PySCF
R, NR, LN = 2.07, 50, 300
def n2(n, nang):
    mol = gto.M(atom=[['N', tuple(-R/2*n)], ['N', tuple(R/2*n)]], unit='Bohr',
                basis='6-31g', verbose=0)
    gr = gen_grid.Grids(mol); gr.atom_grid = (NR, nang); gr.prune = None
    gr.radi_method = radi.gauss_chebyshev; gr.becke_scheme = gen_grid.original_becke
    gr.build()
    return mol, gr
def ks(mol, gr):
    mf = dft.RKS(mol); mf.xc = 'LDA,'; mf.grids = gr; mf.conv_tol = 1e-10
    mf.small_rho_cutoff = 0; mf.chkfile = None
    return mf
mol0, gr0 = n2(DIRS['001'], 590); mf0 = ks(mol0, gr0); E_ref = 2*mf0.kernel()
assert mf0.converged
D0 = mf0.make_rdm1()   # sp basis + C4 axis of the grid: density is axial
def rotated_dm(n):
    Rm = np.column_stack(frame(n) + (n,)); U = np.eye(mol0.nao_nr()); loc = mol0.ao_loc_nr()
    for ib in range(mol0.nbas):
        if mol0.bas_angular(ib) == 1:
            for s in range(loc[ib], loc[ib+1], 3):
                U[s:s+3, s:s+3] = Rm
    return U @ D0 @ U.T
def density(mol, D, pts):
    ao = mol.eval_gto('GTOval_sph', pts); return np.maximum(np.sum((ao @ D)*ao, 1), 0)
def ex_pyscf(n, L):
    mol, gr = n2(n, NPTS[L]); rho = density(mol, rotated_dm(n), gr.coords)
    return 2*np.sum(gr.weights*rho*libxc.eval_xc('LDA,', rho)[0])
hf = lambda n: scf.RHF(n2(n, 6)[0]).energy_tot(rotated_dm(n))
assert abs(hf(gen) - hf(DIRS['001'])) < 1e-9   # analytic integrals are invariant
rn, drn = radi.gauss_chebyshev(NR); cn, wn = roots_legendre(600)
px, pz = np.outer(rn, np.sqrt(1-cn*cn)), np.outer(rn, cn) - R/2
mu = (rn[:, None] - np.hypot(px, pz - R/2))/R
for _ in range(3):
    mu = 1.5*mu - 0.5*mu**3
rho = density(mol0, D0, np.c_[px.ravel(), 0*px.ravel(), pz.ravel()]).reshape(px.shape)
Fn = (4*np.pi*rn*rn*drn) @ (-Cx*rho**(4/3)*0.5*(1-mu))
a_n2 = 2*(np.arange(LN+1)+0.5)*(legendre(cn, LN)[0] @ (wn*Fn))   # factor 2: two atoms
print(f"N2: R={R} bohr, 6-31G, {NR} radial pts; angularly exact E_x = a_0 = {a_n2[0]:.7f} Ry")
print("N2 a_l (Ry), l=12,18,24,30,36:", *[f"{a_n2[l]:+.3e}" for l in (12, 18, 24, 30, 36)])
for L in (11, 17, 23, 29):
    err = [ex_pyscf(n, L) - a_n2[0] for n in list(DIRS.values()) + [gen]]
    for e, n in zip(err, list(DIRS.values()) + [gen]):
        assert abs(e - series_error(a_n2, L, n)) < 1e-7
    assert abs(ex_pyscf(unit([-5, 1, 2]), L) - a_n2[0] - err[3]) < 1e-9
    print(f"N2 L={L}: dE_x[001,110,111,125] =", *[f"{e:+.3e}" for e in err], "Ry")
Es, Ef = [], []
for n in DIRS.values():
    mol, gr = n2(n, 110); mf = ks(mol, gr)
    Ef.append(2*mf.energy_tot(dm=rotated_dm(n))); Es.append(2*mf.kernel(dm0=rotated_dm(n)))
    assert mf.converged
gap = np.array(Ef) - np.array(Es)
assert gap.min() > -1e-8 and gap.max() < 0.2*np.ptp(Es)   # relaxation is second order
print(f"N2 SCF reference (590 pts, [001]) = {E_ref:.6f} Ry")
print("N2 SCF L=17 [001,110,111] =", *[f"{e:.6f}" for e in Es], "Ry")
print(f"N2 L=17 SCF spread = {np.ptp(Es):.3e} Ry; max relaxation = {gap.max():.1e} Ry")
inertia = M/2*R*R
print(f"N2 mu R^2 = {inertia:.1f} (Ry mass units bohr^2)")
H = series_hessian(a_n2, 17, DIRS['110'])
Hfd = fd_hessian(lambda s, t: ex_pyscf(tilt(DIRS['110'], s, t), 17), 2e-3)
assert abs(H - Hfd).max() < 3e-3*abs(H).max()
for L in (17, 29):
    for name, n in DIRS.items():
        h = np.linalg.eigvalsh(series_hessian(a_n2, L, n))
        om = [f"{np.sqrt(abs(v)/inertia)*RY_CM:.1f}" + ("i" if v < 0 else "") for v in h]
        print(f"N2 rotation L={L} [{name}]: h={h[0]:+.3e},{h[1]:+.3e} Ry/rad^2;"
              f" omega={om[0]},{om[1]} cm^-1")
print("ALL CHECKS PASSED")
```

Running it gives:

```
A1g harmonics for l=0,2,...,20: [1, 0, 1, 1, 1, 1, 2, 1, 2, 2, 2]
f-shell angular eigenvalues, L=5 (14 pts): [0.     0.     0.     1.5556 1.5556 1.5556 2.3333]
f-shell angular eigenvalues, L=7 (26 pts): [1. 1. 1. 1. 1. 1. 1.]
C_x = 1.477118 Ry bohr
model: N=2.0, alpha=1.5 bohr^-2, d=2.0 bohr, beta=2.0000 bohr^-2, x=8.0000
model E_exact = -1.67051727 Ry
x=400,l=10: g=0.93352, exp(-l(l+1)/4x)=0.93356
L pts  g_{L+1}  bound  Q_{L+1}  sigma(Ry)  sigma_lead(Ry)
5 14 2.786e-01 3.183e+00 2.689e-01 9.394e-01 8.701e-01
11 50 1.364e-02 2.868e-01 1.592e-01 4.582e-02 4.547e-02
17 110 1.988e-04 5.486e-03 8.714e-02 6.030e-04 5.964e-04
23 194 1.185e-06 3.808e-05 5.756e-02 3.342e-06 3.324e-06
29 302 3.504e-09 1.241e-07 4.140e-02 9.340e-09 9.303e-09
35 434 5.845e-12 2.215e-10 3.169e-02 1.489e-11 1.485e-11
L  dE[001]  dE[110]  dE[111]  (Ry)
5 -2.147e+00 +1.191e+00 -2.611e+00
11 +2.862e-03 -1.305e-01 -1.035e-01
17 +3.292e-04 +1.623e-03 -1.287e-03
23 -2.288e-07 -1.088e-05 -6.143e-06
29 -1.072e-09 +3.096e-08 -1.472e-08
35 +7.594e-14 -5.315e-11 -1.958e-11
direct orientation average L=11: |mean|=9e-15 Ry, rms=4.5820e-02 Ry
direct orientation average L=17: |mean|=9e-15 Ry, rms=6.0298e-04 Ry
1 Ry = 109737.32 cm^-1; M = 14.003 u = 12763.0 (Ry mass units, m_e=1/2)
bend k = 0.4 Ry/bohr^2, exact omega = 614.340 cm^-1
bend L=17 [001]: h=-5.932e-02,-5.932e-02 Ry/rad^2; omega=602.8438,602.8438 cm^-1
bend L=17 [110]: h=-3.540e-01,-1.843e-01 Ry/rad^2; omega=542.1418,577.8672 cm^-1
bend L=17 [111]: h=+2.281e-01,+2.281e-01 Ry/rad^2; omega=656.6787,656.6787 cm^-1
bend L=23 [001]: h=+4.084e-05,+4.084e-05 Ry/rad^2; omega=614.3478,614.3478 cm^-1
bend L=23 [110]: h=+2.590e-03,+3.883e-03 Ry/rad^2; omega=614.8370,615.0848 cm^-1
bend L=23 [111]: h=+1.900e-03,+1.900e-03 Ry/rad^2; omega=614.7046,614.7046 cm^-1
bend L=29 [001]: h=+5.132e-07,+5.132e-07 Ry/rad^2; omega=614.3400,614.3400 cm^-1
bend L=29 [110]: h=-1.826e-05,-1.027e-05 Ry/rad^2; omega=614.3364,614.3379 cm^-1
bend L=29 [111]: h=+7.026e-06,+7.026e-06 Ry/rad^2; omega=614.3413,614.3413 cm^-1
N2: R=2.07 bohr, 6-31G, 50 radial pts; angularly exact E_x = a_0 = -23.6610470 Ry
N2 a_l (Ry), l=12,18,24,30,36: -1.920e-03 -1.294e-03 -1.369e-04 -3.246e-05 +1.654e-05
N2 L=11: dE_x[001,110,111,125] = -4.838e-04 -5.961e-04 -3.843e-04 -1.995e-04 Ry
N2 L=17: dE_x[001,110,111,125] = +9.764e-06 +1.913e-04 -1.053e-04 +6.508e-05 Ry
N2 L=23: dE_x[001,110,111,125] = +8.198e-06 -1.153e-05 -1.878e-05 +8.107e-06 Ry
N2 L=29: dE_x[001,110,111,125] = -5.941e-07 +3.472e-06 -2.948e-07 +7.951e-07 Ry
N2 SCF reference (590 pts, [001]) = -215.278945 Ry
N2 SCF L=17 [001,110,111] = -215.278935 -215.278754 -215.279050 Ry
N2 L=17 SCF spread = 2.966e-04 Ry; max relaxation = 2.3e-08 Ry
N2 mu R^2 = 27344.0 (Ry mass units bohr^2)
N2 rotation L=17 [001]: h=-2.053e-04,-2.053e-04 Ry/rad^2; omega=9.5i,9.5i cm^-1
N2 rotation L=17 [110]: h=-3.885e-02,-2.477e-02 Ry/rad^2; omega=130.8i,104.4i cm^-1
N2 rotation L=17 [111]: h=+1.565e-02,+1.565e-02 Ry/rad^2; omega=83.0,83.0 cm^-1
N2 rotation L=29 [001]: h=+1.917e-04,+1.917e-04 Ry/rad^2; omega=9.2,9.2 cm^-1
N2 rotation L=29 [110]: h=-2.100e-03,-1.377e-03 Ry/rad^2; omega=30.4i,24.6i cm^-1
N2 rotation L=29 [111]: h=-3.222e-04,-3.222e-04 Ry/rad^2; omega=11.9i,11.9i cm^-1
ALL CHECKS PASSED
```
